**Lecturer:** An array thermometer has $N=20$ identical tunnel junctions in series. These readings of its zero-bias resistance are made up for this exercise. $R_\infty$ is the high-temperature limit.

| $T$ (K) | $R$ (Ω) |
|---|---|
| limit | 17210 |
| 1.0 | 19420 |
| 0.3 | 21230 |
| 0.1 | 23240 |

Each resistance has an independent standard error of 20 Ω; temperatures are taken as error-free. Find the bare junction conductance and the charging scale.

**Student:** Two cold readings, two unknowns. Why bother with $R_\infty$?

**Lecturer:** Derive the slope first. Let $g=hG/e^2=Nh/(e^2R)$ per junction, with $g\gg1$, many weak channels, continuous island spectra and a fixed total voltage. For $\hbar\omega\gg k_BT$ the Ambegaokar–Eckern–Schön tunnelling action is

$$\frac S\hbar=\sum_j\frac g{4\pi^2}\iint d\tau\,d\tau'\,\frac{1-\cos[\varphi_j(\tau)-\varphi_j(\tau')]}{(\tau-\tau')^2}.$$

To quadratic order a free junction phase has spectrum $2\pi/(g|\omega|)$. Fixed voltage imposes $\sum_j\varphi_j=0$ on the fluctuations, which removes a fraction $1/N$ of each variance. A frequency shell of logarithmic width $dl$, counting both signs of $\omega$, therefore gives

$$\langle\varphi_f^2\rangle=\frac2g\left(1-\frac1N\right)dl .$$

Averaging over these fast phases multiplies the slow cosine by $1-\langle\varphi_f^2\rangle+\langle\varphi_f\varphi_f'\rangle$. The last term oscillates at the shell frequency and adds nothing to the $|\omega|$ term of slower phases. Hence

$$\frac{dg}{dl}=-b,\qquad b=2\left(1-\frac1N\right).$$

**Student:** Where does the flow start and stop?

**Lecturer:** With junction capacitance $C$ alone, tunnelling outweighs the capacitive term below $\hbar\omega=g_0e^2/(2\pi C)$. Temperature stops the flow at $\hbar\omega\sim k_BT$. Write the ratio of the two cutoffs as $g_0E/k_BT$, where $E$ is $e^2/C$ times a numerical factor that sharp cutoffs leave open:

$$g(T)=g_0-b\ln\frac{g_0E}{k_BT}\qquad(k_BT<g_0E).$$

**Student:** So the slope contains neither unknown!

**Lecturer:** Right. Cold readings fix the combination $g_0-b\ln(g_0E)$; $R_\infty$ supplies $g_0$, since no shell is integrated out in that limit. The outer cold readings test the slope: 1.898 ± 0.015, against $b=1.900$. They agree within one standard error.

Averaging the three cold readings, with mean $\bar g$ and geometric mean temperature $\bar T$, gives

$$E=\frac{k_B\bar T}{g_0}\,e^{(g_0-\bar g)/b}.$$

**Student:** An exponential will wreck my errors.

**Lecturer:** Differentiate, using $\delta g=-g\,\delta R/R$:

$$\delta\ln E=-\left(\frac{g_0}b-1\right)\frac{\delta R_\infty}{R_\infty}+\sum_{i=1}^3\frac{g_i}{3b}\frac{\delta R_i}{R_i}.$$

Adding independent terms in quadrature:

- $g_0=30.00\pm0.03$
- $E/k_B=200.1\pm3.7$ mK

**Student:** And if my ohmmeter reads 1% high throughout?

**Lecturer:** Then the terms partly cancel: $\delta\ln E=-[(g_0-\bar g)/b-1]\,\delta R/R$, so $E$ comes out 2.0% low to first order. The same error in $R_\infty$ alone would lower it by 14.8%.

**Student:** When does the array turn insulating?

**Lecturer:** The line extrapolates to $g=0$ at

$$k_BT^*=g_0E\,e^{-g_0/b}=k_B\bar T\,e^{-\bar g/b},$$

here $T^*=0.83$ µK. For $N\to\infty$ the exponent becomes $-g_0/2$. Since the derivation assumed $g\gg1$, $T^*$ is a one-loop extrapolation that marks where this premise is lost; it doesn't prove an insulator.